# Smoothed subband count in a triangular well and its hard-wall correction

## Definitions and conventions

An electron of effective mass $m$ moves normal to an interface in a constant field $F$. For $z>0$ its potential energy is $V(z)=eFz$ with $eF>0$. At $z=0$ there is an impenetrable wall, so $\psi(0)=0$. The subband bottoms $E_n$, $n=1,2,\dots$, are the eigenvalues of

$$-\frac{\hbar^2}{2m}\psi''+eFz\,\psi=E\psi .$$

$N(E)$ is the number of $E_n\le E$. Spin, valleys and in-plane motion are not counted. Define

$$E_0=\left[\frac{(eF\hbar)^2}{2m}\right]^{1/3},\qquad l=\frac{E_0}{eF},\qquad \varepsilon=\frac{E}{E_0},\qquad x=\frac zl .$$

Since $l^3=\hbar^2/(2meF)$, we have $\hbar^2/(2ml^2)=eFl=E_0$, and division by $E_0$ gives

$$-\psi''+x\psi=\varepsilon\psi,\qquad \psi(0)=0 .$$

The result, for large $\varepsilon$, is

$$N_{\rm smooth}=\frac{2}{3\pi}\varepsilon^{3/2}-\frac14-\frac{5}{48\pi}\varepsilon^{-3/2}+O(\varepsilon^{-9/2}). \tag{1}$$

"Smooth" means that the zero-mean sawtooth defined below has been removed. The quarter is the constant of a large-energy expansion, not an identity at each energy.

## The classical term

The phase-space area below $E$, in units of $2\pi\hbar$, is

$$N_{\rm cl}=\frac{1}{2\pi\hbar}\int_0^{E/eF}2\sqrt{2m(E-eFz)}\,dz .$$

The factor 2 counts both signs of momentum. With $z=lx$ and $\sqrt{2mE_0}\,l/\hbar=1$,

$$N_{\rm cl}=\frac1\pi\int_0^\varepsilon\sqrt{\varepsilon-x}\,dx=\frac{2}{3\pi}\varepsilon^{3/2}
=\frac{2\sqrt{2m}}{3\pi\hbar eF}E^{3/2}.$$

## An exact count from the Airy phase

In the variable $x-\varepsilon$ the equation is Airy's. The solution $\mathrm{Bi}$ grows at large $x$, so $\psi\propto\mathrm{Ai}(x-\varepsilon)$ and the levels obey $\mathrm{Ai}(-\varepsilon)=0$. Write

$$A(\varepsilon)=\mathrm{Ai}(-\varepsilon)=M\sin\varphi,\qquad B(\varepsilon)=\mathrm{Bi}(-\varepsilon)=M\cos\varphi,\qquad M>0 .$$

Differentiating $\tan\varphi=A/B$ gives $\varphi'=(A'B-AB')/M^2$. The derivative of the argument $-\varepsilon$ supplies a minus sign, so the numerator is $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$, the Airy Wronskian. Hence

$$\varphi'=\frac{1}{\pi M^2}>0. \tag{2}$$

The starting value follows from the integral forms

$$\mathrm{Ai}(-\varepsilon)=\frac1\pi\int_0^\infty\cos\!\left(\tfrac{s^3}{3}-\varepsilon s\right)ds,$$

$$\mathrm{Bi}(-\varepsilon)=\frac1\pi\int_0^\infty\left[e^{-s^3/3-\varepsilon s}+\sin\!\left(\tfrac{s^3}{3}-\varepsilon s\right)\right]ds .$$

Let $J=\int_0^\infty e^{-s^3/3}ds$. Rotating the contour by $\pi/6$ gives $\int_0^\infty e^{is^3/3}ds=e^{i\pi/6}J$. Thus $\pi\mathrm{Ai}(0)=\frac{\sqrt3}{2}J$ and $\pi\mathrm{Bi}(0)=\frac32J$. Their ratio is $1/\sqrt3$, so $\varphi(0)=\pi/6$.

Kinetic and potential energy are both positive, so there is no level at $\varepsilon\le0$. As $\varepsilon$ rises from zero, $\varphi$ rises from $\pi/6$ and passes each of $\pi,2\pi,\dots$ once. Each passage is one level:

$$N=\left\lfloor\frac{\varphi}{\pi}\right\rfloor . \tag{3}$$

## Large-energy form of the phase

**Leading behaviour.** The phase $g(s)=s^3/3-\varepsilon s$ is stationary at $s=\sqrt\varepsilon$. There $g=-\zeta$ with $\zeta=\frac23\varepsilon^{3/2}$, and $g''=2\sqrt\varepsilon$. The stationary contribution to $\int e^{ig}ds$ is $\sqrt{\pi}\,\varepsilon^{-1/4}e^{i(-\zeta+\pi/4)}$. The end point $s=0$ adds $-i/\varepsilon$ at leading order. This has no real part, and in $\mathrm{Bi}$ it cancels the $1/\varepsilon$ from the decaying exponential. Therefore

$$A\simeq\frac{\cos(\zeta-\pi/4)}{\sqrt\pi\,\varepsilon^{1/4}}=\frac{\sin(\zeta+\pi/4)}{\sqrt\pi\,\varepsilon^{1/4}},\qquad
B\simeq\frac{\cos(\zeta+\pi/4)}{\sqrt\pi\,\varepsilon^{1/4}} .$$

So $\varphi\to\zeta+\pi/4+2\pi j$ for some integer $j$, and $M^2\to1/(\pi\sqrt\varepsilon)$.

**Amplitude.** Let $w=uv$ be a product of two solutions of $u''=-\varepsilon u$. Then $w''=2u'v'-2\varepsilon w$, and one more derivative gives

$$w'''+4\varepsilon w'+2w=0 .$$

Its solutions are the combinations of $A^2$, $B^2$ and $AB$. Try $w=\int_0^\infty e^{-\varepsilon t}h(t)\,dt$. Integrating the term with $\varepsilon$ by parts leaves

$$-t^3h-4(th)'+2h=0\quad\Rightarrow\quad h\propto t^{-1/2}e^{-t^3/12}.$$

This $w$ does not oscillate at large $\varepsilon$. Given the leading forms of $A$ and $B$, a combination without oscillation must have equal weights of $A^2$ and $B^2$ and no $AB$, so $w\propto M^2$. The limit $M^2\to1/(\pi\sqrt\varepsilon)$ fixes the factor:

$$M^2=\frac{1}{\pi^{3/2}}\int_0^\infty t^{-1/2}e^{-\varepsilon t-t^3/12}dt . \tag{4}$$

From $1-t^3/12\le e^{-t^3/12}\le1$ and $\Gamma(7/2)=15\sqrt\pi/8$,

$$\frac{1}{\pi\sqrt\varepsilon}\left(1-\frac{5}{32\varepsilon^3}\right)\le M^2\le\frac1{\pi\sqrt\varepsilon}. \tag{5}$$

The lower limit is also the start of the large-$\varepsilon$ expansion, with relative error $O(\varepsilon^{-6})$. By (2),

$$\varphi'=\sqrt\varepsilon+\frac{5}{32}\varepsilon^{-5/2}+O(\varepsilon^{-11/2}).$$

**The integer $j$.** The limit of $\varphi-\zeta$ is $\pi/6+\int_0^\infty(\varphi'-\sqrt\varepsilon)\,d\varepsilon$, and by (5) the integrand is positive. Equation (4) shows that $M^2$ falls with $\varepsilon$, so for $\varepsilon\le1$ we have $\varphi'\le\varphi'(1)\le32/27$. That interval contributes at most $32/27-2/3=14/27$. For $\varepsilon\ge1$ the integrand is at most $(5/27)\varepsilon^{-5/2}$, which contributes at most $10/81$. The limit thus lies between $\pi/6$ and $\pi/6+52/81$. Of the values $\pi/4+2\pi j$, this range contains $\pi/4$ alone, so $j=0$.

Integrating the correction inward from infinity gives

$$\varphi=\frac23\varepsilon^{3/2}+\frac\pi4-\frac5{48}\varepsilon^{-3/2}+O(\varepsilon^{-9/2}). \tag{6}$$

## Removing the steps

For non-integer $y$,

$$\lfloor y\rfloor=y-\frac12+\sum_{k=1}^{\infty}\frac{\sin(2\pi ky)}{\pi k}.$$

The sum averages to zero over each unit of $y$. The $-1/2$ appears because the floor equals $n$ on $[n,n+1)$, while $y$ averages $n+\frac12$ there. Dropping the sum in (3) defines

$$N_{\rm smooth}=\frac\varphi\pi-\frac12 .$$

Inserting (6) gives (1): the phase contributes $+\frac14$, the centring of the steps $-\frac12$, and the total is $-\frac14$.

The same phase gives the level rule. Setting $\varphi=n\pi$ and keeping the first two terms of (6),

$$\varepsilon_n\simeq\left[\frac{3\pi}{2}\left(n-\frac14\right)\right]^{2/3}. \tag{7}$$

At a level the classical term is therefore about $n-\frac14$ and the smooth count about $n-\frac12$, halfway up the step. An implementation must keep the two apart: $n-\frac14$ locates levels, while $-\frac14$ corrects an averaged count.

## Averaging over a finite energy window

In practice one averages over energy. A normalized Gaussian of standard deviation $\sigma E_0$ turns the staircase into

$$N_\sigma(\varepsilon)=\sum_n\Phi\!\left(\frac{\varepsilon-\varepsilon_n}{\sigma}\right),$$

where $\Phi$ is the cumulative normal distribution. Two errors compete.

Within the window $\varphi(\varepsilon+\eta)\simeq\varphi(\varepsilon)+\sqrt\varepsilon\,\eta$. The average of $\sin(2\varphi+2\sqrt\varepsilon\,\eta)$ is $e^{-2\sigma^2\varepsilon}\sin2\varphi$, so the first harmonic survives with amplitude $e^{-2\sigma^2\varepsilon}/\pi$. The curvature of the classical term adds

$$\frac{\sigma^2}{2}\frac{d^2N_{\rm cl}}{d\varepsilon^2}=\frac{\sigma^2}{4\pi\sqrt\varepsilon}.$$

Both are small if

$$\varepsilon^{-1/2}\ll\sigma\ll\varepsilon^{1/4}. \tag{8}$$

The level spacing is $\pi/\sqrt\varepsilon$, so a standard deviation of about one spacing already removes the ripple almost completely. The window must still be narrow enough for the classical count to be nearly straight across it. At $\varepsilon=100$ and $\sigma=0.4$, summing over the numerically computed Airy zeros gives $N_\sigma-N_{\rm cl}=-0.2488$, of which $+0.0013$ is curvature bias. At $\varepsilon=50$ and $\sigma=0.15$ the window is too narrow, and the formula leaves a ripple of amplitude $0.0335$.

## Why the quarter belongs to the wall

**Mirror well.** Replace the wall by the mirror image of the potential, $V\propto|x|$ on the whole line. The odd states vanish at $x=0$ and are the hard-wall states. The even states have zero slope there, so $A'(\varepsilon)=0$. From $A'=M'\sin\varphi+M\varphi'\cos\varphi$, with $M\propto\varepsilon^{-1/4}$ and $\varphi'\simeq\sqrt\varepsilon$,

$$\cot\varphi=-\frac{M'}{M\varphi'}\simeq\frac{1}{4\varepsilon^{3/2}}\to0 .$$

Since $A''=-\varepsilon A$, the function $A$ has one extremum between neighbouring zeros, and one between $\varepsilon=0$ and the first zero, because $A'(0)=-\mathrm{Ai}'(0)>0$ and $A$ must then turn over to reach zero. The $n$th even level therefore tends to $\varphi=(n-\frac12)\pi$. The even count is $\lfloor\varphi/\pi+\frac12\rfloor$ up to vanishing shifts of the steps, with smooth part $\varphi/\pi\simeq N_{\rm cl}+\frac14$. Adding the odd count,

$$\left(N_{\rm cl}-\tfrac14\right)+\left(N_{\rm cl}+\tfrac14\right)=2N_{\rm cl}.$$

The well without a wall has no constant term, although it has two soft turning points. Forcing $\psi(0)=0$ costs a quarter of a state, and forcing zero slope gains a quarter. A finite-difference spectrum of the mirror well, averaged at $\varepsilon=20$ with $\sigma=0.5$ and corrected for curvature bias, gives constants of $-0.249$ and $+0.251$ at grid step 0.01. The grid shifts both upward by about 0.001; the exact zeros of $\mathrm{Ai}$ and $\mathrm{Ai}'$ give $-0.2504$ and $+0.2505$.

**Flat box.** Between hard walls a distance $L$ apart the levels are $k=n\pi/L$. The count $\lfloor kL/\pi\rfloor$ has smooth part $kL/\pi-\frac12$, a quarter for each wall.

**Local picture.** The heat trace $\sum_ne^{-t\varepsilon_n}$ equals $t\int_0^\infty e^{-t\varepsilon}N\,d\varepsilon$, so a constant in $N$ appears as the same constant at small $t$. Near the wall the free kernel contains an image term that enforces $\psi(0)=0$. On the diagonal it contributes

$$-\int_0^\infty\frac{e^{-x^2/t}}{\sqrt{4\pi t}}dx=-\frac{1}{2\sqrt{\pi t}}\cdot\frac{\sqrt{\pi t}}{2}=-\frac14 .$$

The missing weight sits within a distance of order $\sqrt t$ from the wall. There the potential changes the exponent by order $t^{3/2}$, which vanishes as $t\to0$, so the constant does not depend on the field.

## A wall of finite height

Let the barrier have height $U>E$ and mass $m_{\rm ox}$, and neglect the field inside it. For $z<0$, $\psi\propto e^{\kappa z}$ with $\kappa=\sqrt{2m_{\rm ox}(U-E)}/\hbar$. Continuity of $\psi$ and $\psi'/m$ requires $\psi'/\psi=(m/m_{\rm ox})\kappa$ at $z=0^+$. On the well side $\psi(0)=M\sin\varphi$. The derivative with respect to $x$ is $-A'(\varepsilon)\simeq-M\sqrt\varepsilon\cos\varphi$ at leading order. With $\sqrt\varepsilon/l=\sqrt{2mE}/\hbar$, the condition becomes

$$-\tan\varphi=\tan\delta,\qquad \tan\delta=\sqrt{\frac{m_{\rm ox}}{m}}\sqrt{\frac{E}{U-E}},\qquad 0<\delta<\frac\pi2 .$$

Thus $\varphi+\delta=n\pi$, and the boundary term becomes

$$-\frac14+\frac{\delta}{\pi}. \tag{9}$$

The ideal wall is the limit $U\to\infty$. At $E=Um/(m+m_{\rm ox})$ we have $\delta=\pi/4$, and the correction is zero. Code that applies $-\frac14$ must therefore also impose $\psi(0)=0$, or use (9).

## Worked example: electrons in a Ga2O3 gate structure

Take electrons under the gate of a Ga2O3 transistor whose body is compensated by acceptors, near threshold at 300 K. The inputs are rough: $m=0.28\,m_e$ and $F=0.3$ MV/cm, so $eF=0.03$ eV/nm. They give

$$E_0=0.04966\ \text{eV},\qquad l=1.655\ \text{nm}.$$

The first six levels, from the Airy zeros, are 0.1161, 0.2030, 0.2741, 0.3370, 0.3945 and 0.4481 eV. Rule (7) gives 0.1152 eV for the first and 0.3944 eV for the fifth.

Count the levels below $E=0.40$ eV:

$$\varepsilon=\frac{0.40}{0.04966}=8.055,\qquad N_{\rm cl}=\frac{2}{3\pi}(8.055)^{3/2}=4.851,$$

$$N_{\rm cl}-\tfrac14=4.601,\qquad N_{\rm smooth}=4.600 .$$

The staircase itself reads 5, because 0.40 eV lies just above the fifth level. That the uncorrected 4.851 is nearer to 5 is an accident of this energy and says nothing about the average. A Gaussian of width 0.035 eV, or $\sigma\simeq0.70$, satisfies (8) moderately well. It gives $N_\sigma=4.614$, which is the smooth count plus the curvature bias of 0.014.

The level density is $dN_{\rm cl}/dE=\sqrt\varepsilon/(\pi E_0)=18.19$ per eV. A quarter of a level is therefore worth $0.25/18.19=0.0137$ eV, about 14 meV.

## What the model leaves out

The changes of the count below are taken at 0.40 eV, one effect at a time, with the other inputs fixed.

- **Wall penetration.** A rough Al2O3 barrier of 1.5 eV with $m_{\rm ox}=0.25\,m_e$ gives $\delta/\pi=+0.165$, two thirds of the quarter.
- **Depletion charge.** With $10^{17}$ ionized acceptors per cm$^3$ and relative permittivity 10, the field falls to zero over $W=166$ nm and the bands bend by $eFW/2=2.49$ eV. At the low electron density used here, this assumes a Fermi level in the body about 2.5 eV below the conduction band; another acceptor level would change the field at threshold. The classical count for $V=eF(z-z^2/2W)$ exceeds the triangular one by 0.168. Averaged finite-difference spectra of the two potentials differ by 0.171.
- **Channel charge.** A density of $2\times10^{10}$ cm$^{-2}$, with its full surface field added throughout the well, changes the count by $-0.058$. This overstates the effect, because the field of the charge dies out within a few nm of the wall. A self-consistent potential gives about $-0.016$ if the depletion field is held at 0.3 MV/cm, and about $+0.043$ if the total surface field is held at that value.
- **Band shape.** Replacing the relation $K=\hbar^2k^2/2m$ for the kinetic energy $K$ by $K(1+\alpha K)=\hbar^2k^2/2m$, with $\alpha=(1-m/m_e)^2/E_g$ and $E_g=4.8$ eV, adds 0.062. A mass uncertainty of 5 % for anisotropy gives $\pm0.12$.
- **Polaron mass.** Relative permittivities of 10 (static) and 3.6 (fast) and a 0.044 eV phonon give a Fröhlich coupling $\alpha_F=1.65$. The slow-electron mass factor $1+\alpha_F/6$ would add 0.63. This is not a prediction for 0.40 eV: most of the energy range lies above the phonon energy, where the formula does not hold and even the sign of the change can differ. A measured mass may also already include the dressing.
- **Image force.** With oxide permittivity 9 and the potential taken at the classical mean distance $2E/(3eF)$, it changes the count by $-0.004$. This is only an order of magnitude, and on the low side: the image potential varies as $1/z$, and the mean of $1/z$ exceeds the inverse of the mean distance. With the full $1/z$ potential the averaged count changes by $-0.0075$. The level spacings exceed the phonon energy, so static permittivities may understate the image; with fast values of 3.6 and roughly 3.1 for the oxide the change is about $-0.03$.

Tunnelling through 20 nm of oxide is negligible, with a WKB transmission of about $10^{-39}$ at 0.40 eV and less for the lower levels. The field is some 27 times below a rough breakdown field of 8 MV/cm. The thermal energy, 0.026 eV, affects occupation and not the count. It is well below the 0.087 eV gap between the first two levels, so nearly all the electrons are in the lowest subband. The smoothed count at 0.40 eV therefore describes the available states, not the charge in this example; for the charge, sum over the actual levels. The electrons are non-degenerate: their density is 0.0066 of $(m/\pi\hbar^2)k_BT$. A rough mobility $\mu=100$ cm$^2$/Vs implies a lifetime width $\hbar/\tau=e\hbar/(m\mu)=0.041$ eV for thermal electrons. Near 0.40 eV an electron can also emit phonons, so its width can be larger and exceed the level spacing of 0.054 eV there. The upper levels then overlap strongly, although some modulation of the level density can remain.

Ga2O3 lacks practical p-type conduction, so this is an electron layer on a compensated body, not a conventional inversion layer fed by a p-type substrate. The field is moderate. At strong gate drive the channel charge bends the potential within the well, and a self-consistent potential is needed. Even near threshold, penetration and depletion curvature together add about 0.33, more than the quarter removes. A measured absolute count could not isolate the wall term without independent control of these effects.

## Use and limits

For parabolic in-plane motion with mass $m_\parallel$ and spin degeneracy 2, each open subband contributes $m_\parallel/(\pi\hbar^2)$ to the density of states per area. The smoothed total is

$$D(E)=\frac{m_\parallel}{\pi\hbar^2}\left(N_{\rm cl}-\frac14\right)$$

at this order. The classical part is the bulk density of states integrated over depth, and the rest is a deficit at the wall of a quarter of one subband. With several valleys, apply the formula to each valley with its own normal mass (the inverse of the $zz$ element of the inverse-mass tensor) and in-plane mass (the geometric mean of the two principal masses of the subband's in-plane dispersion; for a valley tilted against the interface these are not the masses of the bulk section at zero normal wave number) and add, so each valley brings its own $-\frac14$. Equivalent valleys share one ladder of levels, and that ladder must be counted once for each of them.

The relative size of the correction is $\frac14/N_{\rm cl}=3\pi/(8\varepsilon^{3/2})$, so it matters most when few subbands lie below $E$. The smoothed count loses its meaning at low energy: $N_{\rm cl}-\frac14$ is negative for $\varepsilon<(3\pi/8)^{2/3}$, where the true count is zero. The exact $\varphi/\pi-\frac12$ is negative there too. It starts at $-\frac13$ and, by (5), stays within $\frac1{12}$ of $N_{\rm cl}-\frac14$, so the fault lies in the smoothing and not in the two-term form. The third term of (1) diverges as $\varepsilon\to0$. If one or two subbands carry the charge, sum over the actual levels.
